# An Excellent Impedance Fit Does Not Identify a Unique Circuit: test program

```python
"""
Result under test: a series and a nested two-time-constant RC network with
different element values can have the same impedance at every frequency.
Series: Rs + (R1 parallel C1) + (R2 parallel C2).
Nested: Rs + [Ca parallel (Ra + (Rb parallel Cb))].
With D = R1 C1^2 + R2 C2^2 the equivalent nested elements are
Ca = C1 C2/(C1+C2), Ra = R1 R2 (C1+C2)^2/D,
Rb = (R1 C1-R2 C2)^2/D, Cb = D^2/((C1+C2)(R1 C1-R2 C2)^2).
Units: ohm cm2, uF/cm2, microseconds; s is the complex frequency in 1/us.
Series tuples are (Rs,R1,C1,R2,C2); nested tuples are (Rs,Ca,Ra,Rb,Cb).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import least_squares, minimize_scalar
from scipy.special import i1


def nodal_matrices(branches):
    """Conductance and capacitance matrices; node -1 is ground."""
    G, C = np.zeros((3, 3)), np.zeros((3, 3))
    for a, b, conductance, capacitance in branches:
        for M, value in ((G, conductance), (C, capacitance)):
            M[a, a] += value
            if b >= 0:
                M[b, b] += value
                M[a, b] -= value
                M[b, a] -= value
    return G, C


def series_matrices(p):
    Rs, R1, C1, R2, C2 = p
    return nodal_matrices([(0, 1, 1/Rs, 0), (1, 2, 1/R1, C1),
                           (2, -1, 1/R2, C2)])


def nested_matrices(p):
    Rs, Ca, Ra, Rb, Cb = p
    return nodal_matrices([(0, 1, 1/Rs, 0), (1, -1, 0, Ca),
                           (1, 2, 1/Ra, 0), (2, -1, 1/Rb, Cb)])


def impedance(matrices, s):
    """Voltage at node 0 for unit injected current, by Kirchhoff's laws."""
    G, C = matrices
    s = np.atleast_1d(s)
    Y = G[None, :, :] + s[:, None, None]*C[None, :, :]
    rhs = np.zeros((len(s), 3, 1))
    rhs[:, 0, 0] = 1
    return np.linalg.solve(Y, rhs)[:, 0, 0]


def to_nested(p):
    Rs, R1, C1, R2, C2 = p
    D = R1*C1**2 + R2*C2**2
    gap2 = (R1*C1 - R2*C2)**2
    return (Rs, C1*C2/(C1 + C2), R1*R2*(C1 + C2)**2/D,
            gap2/D, D**2/((C1 + C2)*gap2))


def series_from_coefficients(Rs, Rp, N, S, P):
    slow = (S + np.sqrt(S*S - 4*P))/2
    fast = P/slow
    R_fast = (Rp*fast - N)/(fast - slow)
    R_slow = (Rp*slow - N)/(slow - fast)
    return (Rs, R_fast, fast/R_fast, R_slow, slow/R_slow)


def to_series(p):
    Rs, Ca, Ra, Rb, Cb = p
    tau_b, Rp = Rb*Cb, Ra + Rb
    return series_from_coefficients(Rs, Rp, Ra*tau_b, tau_b + Ca*Rp,
                                    Ca*Ra*tau_b)


def relative_gap(a, b):
    return np.max(np.abs(np.asarray(a)/np.asarray(b) - 1))


# Symbolic identity, with both impedances built by series/parallel reduction.
q, r0, r1, r2, c1, c2 = sp.symbols('q r0 r1 r2 c1 c2', positive=True)
n0, na, nra, nrb, nb = to_nested((r0, r1, c1, r2, c2))
z_series = r0 + 1/(1/r1 + q*c1) + 1/(1/r2 + q*c2)
z_nested = n0 + 1/(q*na + 1/(nra + 1/(1/nrb + q*nb)))
assert sp.cancel(sp.together(z_series - z_nested)) == 0

# Random networks: map in both directions, impedance from nodal analysis.
rng = np.random.default_rng(7)
s_test = 1j*np.logspace(-5, 2, 30)
for trial in range(200):
    R = 10**rng.uniform(0, 2, 3)
    C = 10**rng.uniform(-1, 1, 2)
    p_series = (R[0], R[1], C[0], R[2], C[1])
    mapped = to_nested(p_series)
    assert min(mapped) > 0
    assert relative_gap(impedance(nested_matrices(mapped), s_test),
                        impedance(series_matrices(p_series), s_test)) < 1e-7
    p_nested = (R[0], C[0], R[1], R[2], C[1])
    mapped = to_series(p_nested)
    assert min(mapped) > 0
    assert relative_gap(impedance(series_matrices(mapped), s_test),
                        impedance(nested_matrices(p_nested), s_test)) < 1e-7

# Worked electrode.
series = (5.0, 60.0, 1.0, 40.0, 5.0)
nested = to_nested(series)
Rs, R1, C1, R2, C2 = series
_, Ca, Ra, Rb, Cb = nested
freq = np.logspace(1, 5, 41)
s = 2j*np.pi*freq*1e-6
Z_series = impedance(series_matrices(series), s)
Z_nested = impedance(nested_matrices(nested), s)
gap_Z = relative_gap(Z_nested, Z_series)
assert gap_Z < 1e-10

# Recover the rational function from five values, then read both circuits.
x = np.array([0.001, 0.004, 0.012, 0.04, 0.15])
z = impedance(series_matrices(series), x)
a0, a1, a2, S, P = np.linalg.solve(
    np.column_stack([np.ones(5), x, x*x, -z*x, -z*x*x]), z)
Rs_found = a2/P
Rp_found, N_found = a0 - Rs_found, a1 - Rs_found*S
series_found = series_from_coefficients(Rs_found, Rp_found, N_found, S, P)
tau_b = S - P*Rp_found/N_found
Ra_found = N_found/tau_b
Rb_found = Rp_found - Ra_found
nested_found = (Rs_found, P/N_found, Ra_found, Rb_found, tau_b/Rb_found)
assert relative_gap(series_found, series) < 1e-6
assert relative_gap(nested_found, nested) < 1e-6

# Equal time constants: different splits collapse onto one arc.
single = 5 + 80/(1 + s*60)
for split in ((5, 60, 1, 20, 3), (5, 30, 2, 50, 1.2)):
    assert relative_gap(impedance(series_matrices(split), s), single) < 1e-10


# Arbitrary current from rest: integrate the capacitor equations.
def current(t):
    return 0.1*(np.sin(2*np.pi*t/700) + 0.5*np.sin(t*t/2e5))


def capacitor_rates(t, v):
    I = current(t)
    path = (v[2] - v[3])/Ra
    return [(I - v[0]/R1)/C1, (I - v[1]/R2)/C2,
            (I - path)/Ca, (path - v[3]/Rb)/Cb]


times = np.linspace(0, 2000, 401)
run = solve_ivp(capacitor_rates, (0, 2000), np.zeros(4), method='DOP853',
                t_eval=times, rtol=1e-10, atol=1e-12)
assert run.success
v_series = run.y[0] + run.y[1] + Rs*current(times)
v_nested = run.y[2] + Rs*current(times)
gap_v = np.max(np.abs(v_series - v_nested))
peak_v = np.max(np.abs(v_series))
assert gap_v < 1e-6*peak_v

# Stored energy at a steady 0.1 mA/cm2, from nodal voltages.
energies = []
for G, C in (series_matrices(series), nested_matrices(nested)):
    voltage = np.linalg.solve(G, np.array([1e-4, 0, 0]))
    energies.append(0.5*voltage @ C @ voltage*1e6)
assert relative_gap(energies[0], energies[1]) < 1e-10
h = 1e-7
slope = (impedance(series_matrices(series), h)[0]
         - impedance(series_matrices(series), -h)[0])/(2*h)
assert relative_gap(-0.5*slope*1e-8*1e6, energies[0]) < 1e-5

# Independent fits to the same noisy spectrum.
noise = 0.001
sigma = noise*np.abs(Z_series)
data = Z_series + sigma*(rng.normal(size=len(s))
                         + 1j*rng.normal(size=len(s)))


def fit(model, starts):
    def residual(logp):
        d = (model(np.exp(logp)) - data)/sigma
        return np.r_[d.real, d.imag]
    runs = [least_squares(residual, np.log(p), jac='3-point',
                          bounds=(-7, 12), xtol=1e-14, ftol=1e-14,
                          gtol=1e-12, max_nfev=300) for p in starts]
    best = min(runs, key=lambda f: f.cost)
    values = np.exp(best.x)
    errors = values*np.sqrt(np.diag(np.linalg.inv(best.jac.T @ best.jac)))
    return values, errors, 2*best.cost


fit_s, err_s, chi_s = fit(lambda p: impedance(series_matrices(p), s),
                          [(10, 30, 0.5, 30, 20), (3, 80, 2, 20, 10)])
fit_n, err_n, chi_n = fit(lambda p: impedance(nested_matrices(p), s),
                          [(10, 1, 50, 50, 10), (3, 0.5, 80, 10, 20)])
fit_1, err_1, chi_1 = fit(lambda p: p[0] + p[1]/(1 + s*p[1]*p[2]),
                          [(10, 50, 1), (3, 120, 2)])
if fit_s[1]*fit_s[2] > fit_s[3]*fit_s[4]:
    order = [0, 3, 4, 1, 2]
    fit_s, err_s = fit_s[order], err_s[order]
dof = 2*len(s) - 5
assert 30 < chi_s < 130
assert abs(chi_s/chi_n - 1) < 1e-6
assert relative_gap(to_nested(fit_s), fit_n) < 1e-3
assert chi_1/(2*len(s) - 3) > 10
assert abs(fit_s[3] - fit_n[3]) > 5*np.hypot(err_s[3], err_n[3])

# Change one element in one circuit and re-express it in the other.
series_changed = (Rs, R1, C1, 2*R2, C2)
nested_image = to_nested(series_changed)
nested_changed = (Rs, Ca, Ra, 2*Rb, Cb)
series_image = to_series(nested_changed)
assert abs(nested_image[1]/Ca - 1) < 1e-12
assert all(abs(nested_image[k]/nested[k] - 1) > 0.01 for k in (2, 3, 4))
assert all(abs(series_image[k]/series[k] - 1) > 0.01 for k in (1, 2, 3, 4))
target = impedance(series_matrices(series_changed), s)


def one_element_error(resistance):
    trial_Z = impedance(nested_matrices((Rs, Ca, Ra, resistance, Cb)), s)
    return np.sqrt(np.mean(np.abs(trial_Z/target - 1)**2))


restricted = minimize_scalar(one_element_error, bounds=(0.1, 300),
                             method='bounded')
assert restricted.fun > 10*noise

# Common constant-phase exponent preserves the equivalence.
exponent = 0.9
s_cpe = s**exponent
assert relative_gap(impedance(series_matrices(series), s_cpe),
                    impedance(nested_matrices(nested), s_cpe)) < 1e-10

# Physical readings and neglected effects; material inputs are rough.
T, eps_r = 298.15, 10.0
thermal_mV = const.R*T/(const.physical_constants['Faraday constant'][0])*1e3
i0_series, i0_nested = thermal_mV/R2, thermal_mV/Rb
thickness = [const.epsilon_0*eps_r/(c*1e-2)*1e9 for c in (C1, Ca)]
F = const.physical_constants['Faraday constant'][0]
salt, diffusivity, transference = 1e-3, 3e-6, 0.35
Z_diff = (2*(1 - transference)**2*const.R*T
          / (F**2*salt*np.sqrt(2*np.pi*freq[0]*diffusivity)))
amplitude = 5.0
kin_arg = amplitude/(2*thermal_mV)
nonlinear = 2*i1(kin_arg)/kin_arg - 1
Z_spread = (Rs + R1/(1 + (s*R1*C1)**exponent)
            + R2/(1 + (s*R2*C2)**exponent))
spread = relative_gap(Z_spread, Z_series)
inductance = 0.1
lead = 2*np.pi*freq[-1]*inductance*1e-6
activation = 0.6
drift = activation*const.e/(const.k*T*T)

print(f"Series Rs, R1, R2: {Rs:.1f}, {R1:.1f}, {R2:.1f} ohm cm2")
print(f"Series C1, C2: {C1:.3f}, {C2:.3f} uF/cm2")
print(f"Series time constants: {R1*C1:.1f}, {R2*C2:.1f} us")
print(f"D: {R1*C1**2 + R2*C2**2:.1f} ohm uF2/cm2")
print(f"Nested Ra, Rb: {Ra:.3f}, {Rb:.3f} ohm cm2")
print(f"Nested Ca, Cb: {Ca:.4f}, {Cb:.4f} uF/cm2")
print(f"Nested inner time constant Rb*Cb: {Rb*Cb:.2f} us")
for f in (100, 1000, 10000):
    point = 2j*np.pi*f*1e-6
    zs = impedance(series_matrices(series), point)[0]
    zn = impedance(nested_matrices(nested), point)[0]
    print(f"Z series at {f} Hz: {zs.real:.4f} {zs.imag:+.4f}j ohm cm2")
    print(f"Z nested at {f} Hz: {zn.real:.4f} {zn.imag:+.4f}j ohm cm2")
print(f"Largest relative impedance gap: {gap_Z:.1e}")
print(f"Arbitrary-drive peak voltage: {peak_v:.3f} mV")
print(f"Arbitrary-drive voltage gap: {gap_v:.1e} mV")
print(f"Stored energy at 0.1 mA/cm2, series: {energies[0]:.3f} pJ/cm2")
print(f"Stored energy at 0.1 mA/cm2, nested: {energies[1]:.3f} pJ/cm2")
print(f"Fit window: {freq[0]:.0f} to {freq[-1]:.0f} Hz, {len(s)} points")
print(f"Noise per real or imaginary part: {100*noise:.2f} % of |Z|")
print(f"Chi-square series, nested: {chi_s:.6f}, {chi_n:.6f}")
print(f"Degrees of freedom, either two-arc fit: {dof}")
print(f"Single-arc reduced chi-square: {chi_1/(2*len(s)-3):.1f}")
print(f"Fitted series R2: {fit_s[3]:.3f} +/- {err_s[3]:.3f} ohm cm2")
print(f"Fitted nested Rb: {fit_n[3]:.3f} +/- {err_n[3]:.3f} ohm cm2")
print(f"Temperature: {T:.2f} K; RT/F: {thermal_mV:.3f} mV")
print(f"Exchange current, series: {i0_series:.3f} mA/cm2")
print(f"Exchange current, nested: {i0_nested:.3f} mA/cm2")
print(f"Ratio of exchange currents: {i0_nested/i0_series:.3f}")
print(f"Rough film relative permittivity: {eps_r:.1f}")
print(f"Film thickness series, nested: {thickness[0]:.2f}, "
      f"{thickness[1]:.2f} nm")
print(f"R2 doubled, nested Ra, Rb: {nested_image[2]:.3f}, "
      f"{nested_image[3]:.3f} ohm cm2")
print(f"R2 doubled, nested Ca, Cb: {nested_image[1]:.4f}, "
      f"{nested_image[4]:.4f} uF/cm2")
print(f"Rb doubled, series R1, R2: {series_image[1]:.3f}, "
      f"{series_image[3]:.3f} ohm cm2")
print(f"Rb doubled, series C1, C2: {series_image[2]:.4f}, "
      f"{series_image[4]:.4f} uF/cm2")
print(f"R2 doubled, best Rb if only Rb may change: "
      f"{restricted.x:.3f} ohm cm2")
print(f"RMS relative misfit of that restriction: {100*restricted.fun:.2f} %")
print(f"Rough salt concentration: {salt*1e3:.1f} mol/L")
print(f"Rough salt diffusivity: {diffusivity:.1e} cm2/s")
print(f"Rough lithium transference number: {transference:.2f}")
print(f"Diffusion |Z| at {freq[0]:.0f} Hz: {Z_diff:.4f} ohm cm2")
print(f"Kinetic nonlinearity bound at {amplitude:.0f} mV: "
      f"{100*nonlinear:.3f} %")
print(f"Largest Z change for phase exponent {exponent:.1f}: "
      f"{100*spread:.2f} %")
print(f"Rough lead inductance for 1 cm2: {inductance:.2f} uH")
print(f"Lead reactance at {freq[-1]:.0f} Hz: {lead:.4f} ohm cm2")
print(f"Rough charge-transfer activation energy: {activation:.2f} eV")
print(f"Charge-transfer resistance drift: {100*drift:.2f} % per K")
print("OK")
```

Printed output:

```
Series Rs, R1, R2: 5.0, 60.0, 40.0 ohm cm2
Series C1, C2: 1.000, 5.000 uF/cm2
Series time constants: 60.0, 200.0 us
D: 1060.0 ohm uF2/cm2
Nested Ra, Rb: 81.509, 18.491 ohm cm2
Nested Ca, Cb: 0.8333, 9.5544 uF/cm2
Nested inner time constant Rb*Cb: 176.67 us
Z series at 100 Hz: 104.2930 -7.2071j ohm cm2
Z nested at 100 Hz: 104.2930 -7.2071j ohm cm2
Z series at 1000 Hz: 73.0428 -39.2940j ohm cm2
Z nested at 1000 Hz: 73.0428 -39.2940j ohm cm2
Z series at 10000 Hz: 9.1959 -18.0323j ohm cm2
Z nested at 10000 Hz: 9.1959 -18.0323j ohm cm2
Largest relative impedance gap: 8.9e-16
Arbitrary-drive peak voltage: 8.922 mV
Arbitrary-drive voltage gap: 7.5e-15 mV
Stored energy at 0.1 mA/cm2, series: 58.000 pJ/cm2
Stored energy at 0.1 mA/cm2, nested: 58.000 pJ/cm2
Fit window: 10 to 100000 Hz, 41 points
Noise per real or imaginary part: 0.10 % of |Z|
Chi-square series, nested: 69.880218, 69.880218
Degrees of freedom, either two-arc fit: 77
Single-arc reduced chi-square: 1423.3
Fitted series R2: 39.660 +/- 0.216 ohm cm2
Fitted nested Rb: 18.396 +/- 0.062 ohm cm2
Temperature: 298.15 K; RT/F: 25.693 mV
Exchange current, series: 0.642 mA/cm2
Exchange current, nested: 1.389 mA/cm2
Ratio of exchange currents: 2.163
Rough film relative permittivity: 10.0
Film thickness series, nested: 8.85, 10.63 nm
R2 doubled, nested Ra, Rb: 83.883, 56.117 ohm cm2
R2 doubled, nested Ca, Cb: 0.8333, 6.1182 uF/cm2
Rb doubled, series R1, R2: 65.371, 53.119 ohm cm2
Rb doubled, series C1, C2: 0.9398, 7.3540 uF/cm2
R2 doubled, best Rb if only Rb may change: 57.203 ohm cm2
RMS relative misfit of that restriction: 5.21 %
Rough salt concentration: 1.0 mol/L
Rough salt diffusivity: 3.0e-06 cm2/s
Rough lithium transference number: 0.35
Diffusion |Z| at 10 Hz: 0.0164 ohm cm2
Kinetic nonlinearity bound at 5 mV: 0.118 %
Largest Z change for phase exponent 0.9: 25.91 %
Rough lead inductance for 1 cm2: 0.10 uH
Lead reactance at 100000 Hz: 0.0628 ohm cm2
Rough charge-transfer activation energy: 0.60 eV
Charge-transfer resistance drift: 7.83 % per K
OK
```
